# Percolation on the Bethe lattice

## Premises and conventions

The Bethe lattice of coordination $z$ is an infinite connected graph without closed loops in which every site has $z$ neighbours. Here $z$ is an integer with $z\ge 3$, and $m=z-1$ is the number of onward bonds at a site that has been reached along one of its bonds.

Each site is occupied with probability $p$, where $0<p\le 1$, and empty with probability $1-p$, independently of all other sites. A cluster is a maximal connected set of occupied sites. The following quantities are used.

- $P$ is the probability that a given site is occupied and belongs to an infinite cluster.
- $p_c$ is the threshold: $P=0$ for $p\le p_c$ and $P>0$ for $p>p_c$.
- $S$ is the mean number of sites in the cluster of a given occupied site, that site included.
- $n_s$ is the number of clusters of $s$ sites per lattice site. It is defined by the statement that $s\,n_s$ is the probability that a given site belongs to a cluster of $s$ sites.
- $Q$ is the probability that a given branch is finite. A branch consists of a neighbour of a chosen site and everything beyond that neighbour. It is called finite if the occupied sites connected to the chosen site through this neighbour are finite in number, possibly zero.

The critical exponents are defined by

$$P\propto (p-p_c)^{\beta}\ (p\downarrow p_c),\qquad S\propto (p_c-p)^{-\gamma}\ (p\uparrow p_c),$$

$$n_s\simeq s^{-\tau}f\big((p-p_c)s^{\sigma}\big)\quad (s\to\infty \text{ at fixed } (p-p_c)s^\sigma).$$

## Results

**Threshold and mean cluster size.**

$$p_c=\frac{1}{z-1},\qquad S=\frac{1+p}{1-(z-1)p}\quad (p<p_c). \tag{1}$$

**Infinite cluster.**

$$P=p\,(1-Q^z),\qquad Q=1-p+p\,Q^{z-1}, \tag{2}$$

where $Q$ is the smallest root in $[0,1]$. For $z=3$ and $p\ge \tfrac12$,

$$P=p\left[1-\left(\frac{1-p}{p}\right)^3\right]. \tag{3}$$

**Cluster numbers.**

$$n_s=\frac{z\,[(z-1)s]!}{s!\,[(z-2)s+2]!}\;p^s(1-p)^{(z-2)s+2}. \tag{4}$$

**Exponents.** $\beta=1$, $\gamma=1$, $\tau=5/2$, $\sigma=1/2$, for every $z\ge3$.

**Mixed coordination.** Let a fraction $w_z$ of the sites have coordination $z$, let the bonds join bond ends at random without closed loops, and let $\langle\cdot\rangle$ be the average with weights $w_z$. If only finitely many coordinations occur, all are at least 2 and some sites have $z\ge 3$, then

$$p_c=\frac{\langle z\rangle}{\langle z(z-1)\rangle},\qquad S=1+\frac{\langle z\rangle p}{1-p/p_c}\quad(p<p_c), \tag{5}$$

and again $\beta=\gamma=1$.

## Proof of the equations for P and Q

Take a chosen site. Because the lattice has no loops, its $z$ branches share no sites, so their states are independent. The site belongs to an infinite cluster if it is occupied and at least one branch is not finite. The probability that all $z$ branches are finite is $Q^z$, which gives $P=p(1-Q^z)$.

Now take one branch. Let $Q_n$ be the probability that no occupied path starting at its first site contains $n$ sites leading successively outwards. Then $Q_0=0$. For $n+1$ sites the path fails if the first site is empty, or if it is occupied and all of its $m$ onward branches fail to supply $n$ sites. Hence

$$Q_{n+1}=\varphi(Q_n),\qquad \varphi(Q)=1-p+pQ^{m}.$$

Each generation of the branch has a finite number of sites, so the connected occupied set is finite exactly when it fails to reach some generation. Therefore $Q=\lim_{n\to\infty}Q_n$. The limit exists because $Q_n$ does not decrease with $n$ and is bounded by 1. Since $\varphi$ is continuous, the limit satisfies $Q=\varphi(Q)$.

It is also the smallest root. If $Q^*\in[0,1]$ is any root, then $Q_0=0\le Q^*$. Since $\varphi$ is increasing, $Q_n\le Q^*$ implies $Q_{n+1}=\varphi(Q_n)\le\varphi(Q^*)=Q^*$. By induction all $Q_n$, and so their limit, are at most $Q^*$. This proves (2).

## Proof of the threshold

Subtract both sides of $Q=1-p+pQ^m$ from 1 and factor the difference of powers:

$$1-Q=p(1-Q^m)=p(1-Q)\sum_{k=0}^{m-1}Q^k .$$

Either $Q=1$, or

$$\frac1p=h(Q),\qquad h(Q)=\sum_{k=0}^{m-1}Q^k. \tag{6}$$

For $m\ge2$ the function $h$ is continuous and strictly increasing on $[0,1]$, from $h(0)=1$ to $h(1)=m$. A root with $Q<1$ therefore exists if and only if $1/p<m$, and it is then unique. For $p\le 1/m$ the smallest root is $Q=1$ and $P=0$. For $p>1/m$ the smallest root is below 1 and $P>0$. Thus $p_c=1/m=1/(z-1)$.

For $z=3$, equation (6) reads $1/p=1+Q$, so $Q=(1-p)/p$. This value lies in $[0,1]$ for $p\ge\tfrac12=p_c$, and inserting it in $P=p(1-Q^3)$ gives (3).

## Proof of the mean cluster size

A given site has $z$ sites at distance 1. Each site at distance $l\ge1$ has $z-1$ neighbours at distance $l+1$, so there are $z(z-1)^{l-1}$ sites at distance $l$. One path without backtracking joins such a site to the given one. If the given site is occupied, the distant site belongs to its cluster when all $l$ further sites of this path are occupied, which has probability $p^l$. Adding the expected numbers gives

$$S=1+\sum_{l=1}^{\infty}z(z-1)^{l-1}p^l .$$

For $(z-1)p<1$ the geometric series converges, and

$$S=1+\frac{zp}{1-(z-1)p}=\frac{1+p}{1-(z-1)p}.$$

This completes (1).

## Proof of γ = 1 and β = 1

Since $1-(z-1)p=(p_c-p)/p_c$,

$$S=\frac{p_c(1+p)}{p_c-p}\simeq\frac{z}{(z-1)^2}\,\frac{1}{p_c-p}\qquad(p\uparrow p_c),$$

so $\gamma=1$.

For $p>p_c$ write $Q=1-\varepsilon$. Equation (6) and the continuity and monotonicity of $h$ show that $\varepsilon\to0$ as $p\downarrow p_c$. The slope of $h$ at $Q=1$ is

$$h'(1)=\sum_{k=0}^{m-1}k=\frac{m(m-1)}{2}.$$

Equation (6) becomes $1/p=m-h'(1)\varepsilon+O(\varepsilon^2)$. With $m=1/p_c$ this gives

$$h'(1)\,\varepsilon\simeq\frac1{p_c}-\frac1p=\frac{p-p_c}{p\,p_c}\simeq m^2(p-p_c),$$

$$\varepsilon\simeq\frac{2m}{m-1}(p-p_c).$$

To first order $1-Q^z\simeq z\varepsilon$, and therefore

$$P\simeq p_c z\varepsilon\simeq\frac{2z}{z-2}\,(p-p_c). \tag{7}$$

The amplitude is finite and positive, so $\beta=1$.

## Proof of the cluster numbers

**Perimeter.** A cluster of $s$ sites is a tree and has $s-1$ internal bonds. Its sites carry $zs$ bond ends, of which $2(s-1)$ belong to internal bonds. The remaining $zs-2(s-1)=(z-2)s+2$ bonds lead to neighbours outside the cluster. These neighbours are distinct, since two bonds to the same neighbour would close a loop, and all of them must be empty. If $a_s$ is the number of connected sets of $s$ sites that contain a given site, then

$$s\,n_s=a_s\,p^s(1-p)^{(z-2)s+2}. \tag{8}$$

**Counting.** Let $B(y)$ be the power series whose coefficient of $y^k$ counts the connected sets of $k$ sites in one branch that start at its first site, with the empty set counted once for $k=0$. A set that is not empty consists of the first site, with weight $y$, and a choice in each of the $m$ onward branches. The sets that contain a given site consist of that site and a choice in each of its $z$ branches. Thus

$$B=1+yB^m,\qquad \sum_{s\ge1}a_sy^s=yB^{z}.$$

Put $B=1+u$, so that $u=y(1+u)^m$. The Lagrange inversion theorem states that for $u=y\psi(u)$, with a power series $\psi$ and $\psi(0)\ne0$, the coefficient of $y^n$ in $F(u)$ is $1/n$ times the coefficient of $u^{n-1}$ in $F'(u)\psi(u)^n$, for $n\ge1$. Here $\psi=(1+u)^m$ and $F=(1+u)^{z}$. The number $a_s$ is the coefficient of $y^{s-1}$ in $F$, so $n=s-1$ and, for $s\ge2$,

$$a_s=\frac{z}{s-1}\,[u^{s-2}]\,(1+u)^{m+m(s-1)}=\frac{z}{s-1}\binom{ms}{s-2}
=\frac{z\,(ms)!}{(s-1)!\,[(m-1)s+2]!}.$$

For $s=1$ the last expression equals $z\,m!/(m+1)!=1$, which is the correct count. Dividing (8) by $s$ gives (4).

## Proof of τ = 5/2 and σ = 1/2

Write (4) with a binomial coefficient:

$$n_s=\frac{z\,(1-p)^2}{[(m-1)s+1][(m-1)s+2]}\binom{ms}{s}\left[p(1-p)^{m-1}\right]^s .$$

Stirling's formula $N!\simeq\sqrt{2\pi N}\,(N/e)^N$, applied to the three factorials, yields

$$\binom{ms}{s}\simeq\sqrt{\frac{m}{2\pi(m-1)s}}\left[\frac{m^m}{(m-1)^{m-1}}\right]^s .$$

The denominator in front tends to $(m-1)^2s^2$. Since $p_c(1-p_c)^{m-1}=(m-1)^{m-1}/m^m$, the powers combine to

$$n_s\simeq\frac{z(1-p)^2}{(m-1)^2}\sqrt{\frac{m}{2\pi(m-1)}}\;s^{-5/2}e^{-cs},$$

$$c=-\ln\left[\frac{p}{p_c}\left(\frac{1-p}{1-p_c}\right)^{m-1}\right].$$

At $p=p_c$ one has $c=0$. The first derivative, $-1/p+(m-1)/(1-p)$, also vanishes there. The second derivative is

$$\frac1{p_c^2}+\frac{m-1}{(1-p_c)^2}=m^2+\frac{m^2}{m-1}=\frac{m^3}{m-1}.$$

Hence $c=\dfrac{m^3}{2(m-1)}(p-p_c)^2+O(|p-p_c|^3)$.

Let $s\to\infty$ with $X=(p-p_c)s^{1/2}$ fixed. The cubic remainder contributes a term of order $s|p-p_c|^3=|X|^3s^{-1/2}$ to $cs$, which tends to zero, and $(1-p)^2\to(m-1)^2/m^2$. The result is

$$n_s\simeq s^{-5/2}\,\frac{z}{m^2}\sqrt{\frac{m}{2\pi(m-1)}}\;\exp\left[-\frac{m^3}{2(m-1)}X^2\right]. \tag{9}$$

This has the defining scaling form with $\tau=5/2$ and $\sigma=1/2$.

## Proof for mixed coordination

The starting site has coordination $z$ with probability $w_z$. A site at the far end of a bond is selected through one of its bond ends, and a site of coordination $z$ offers $z$ of them. Random joining therefore gives the far site coordination $z$ with probability

$$r_z=\frac{z\,w_z}{\langle z\rangle},$$

independently for each bond. Occupation is independent of coordination. The mean number of onward bonds at a site reached along a bond is

$$b=\sum_z r_z(z-1)=\frac{\langle z(z-1)\rangle}{\langle z\rangle}.$$

The argument for a branch holds with $Q^{m}$ replaced by its average over the first site of the branch:

$$Q=1-p+p\sum_z r_zQ^{z-1},\qquad P=p\Big(1-\sum_z w_zQ^z\Big). \tag{10}$$

Factoring out $1-Q$ as before leaves $Q=1$ or

$$\frac1p=h(Q),\qquad h(Q)=\sum_z r_z\sum_{k=0}^{z-2}Q^k. \tag{11}$$

Because some sites have $z\ge3$, $h$ increases strictly from $h(0)=1$ to $h(1)=b$. A root below 1 exists if and only if $p>1/b$, so $p_c=1/b$, as stated in (5).

The expected number of sites at distance $l$ is $\langle z\rangle b^{l-1}$. Summing $\langle z\rangle b^{l-1}p^l$ over $l\ge1$ for $bp<1$, and adding the starting site, gives $S$ in (5). Its denominator is linear in $p_c-p$, so $\gamma=1$.

For $\beta$, use $h'(1)=\langle z(z-1)(z-2)\rangle/(2\langle z\rangle)$. Equation (11) gives $1-Q\simeq(p-p_c)/[p_c^2h'(1)]$, and (10) gives $P\simeq p_c\langle z\rangle(1-Q)$. Together,

$$P\simeq\frac{2\langle z\rangle\langle z(z-1)\rangle}{\langle z(z-1)(z-2)\rangle}\,(p-p_c), \tag{12}$$

so $\beta=1$. For a single coordination (12) reduces to (7).

The threshold depends on the spread of the coordination as well as on its mean:

$$\frac1{p_c}=\langle z\rangle-1+\frac{\langle z^2\rangle-\langle z\rangle^2}{\langle z\rangle}. \tag{13}$$

The last term is not negative, so at given $\langle z\rangle$ a mixture has a threshold no higher than $1/(\langle z\rangle-1)$.

## Illustration: a model Ge–Se network

Consider a model network Ge$_x$Se$_{1-x}$ with assumed coordinations of 4 for Ge and 2 for Se. Bonds are assumed to join bond ends at random, irrespective of species, without closed loops. Each atom is kept with probability $p$ and is otherwise replaced by a vacancy that interrupts all its bonds. The kept atoms are the occupied sites.

With $w_4=x$ and $w_2=1-x$,

$$\langle z\rangle=2+2x,\quad \langle z(z-1)\rangle=2+10x,\quad p_c=\frac{1+x}{1+5x},\quad r_4=\frac{2x}{1+x}.$$

Equation (11) becomes $1/p=1+r_4(Q+Q^2)$. Its positive root is

$$Q=-\frac12+\sqrt{\frac14+\frac{1-p}{p\,r_4}},$$

and (10) gives $P=p\,[1-xQ^4-(1-x)Q^2]$ for $p\ge p_c$.

For a Ge fraction $x$ of 0.2 the mean coordination is 2.40, and $\langle z(z-1)\rangle$ is 4.00. The threshold is their quotient, $p_c$ = 0.600. Inserting the mean coordination in the formula for a single coordination would give $1/(\langle z\rangle-1)$ = 0.714 instead.

Take first a kept fraction of 0.7, which lies between these two values. With $r_4$ = 0.333 the results are:

| Quantity | Value |
|---|---|
| Probability $Q$ that a branch is finite | 0.739 |
| Probability $P$ that a site is kept and in the infinite cluster | 0.352 |
| Share of kept Ge atoms in the infinite cluster, $1-Q^4$ | 0.701 |
| Share of kept Se atoms in the infinite cluster, $1-Q^2$ | 0.454 |

The model network therefore has an infinite cluster at a kept fraction for which the formula with the mean coordination would predict none.

For a kept fraction of 0.5, below the threshold, $P=0$ and the cluster of a kept atom contains on average $S$ = 8.20 atoms.